# How much energy a thermal GaN electron exchanges with acoustic phonons

**An electron in gallium nitride at 300 K collides with an acoustic phonon. What is the most energy it can gain or lose, how does that limit scale, and is it small enough to call the collision quasi-elastic?**

Two conservation laws set the limit. The phonon must supply the electron's change of momentum, and its energy must match the electron's change of energy. Sound is slow, so a phonon carrying a given momentum carries little energy.

Take bulk, lightly doped n-type material at low field. The conduction band is parabolic and isotropic, with mass $m$, so an electron of wave number $k$ has

$$E=\frac{\hbar^2k^2}{2m},\qquad v=\frac{\hbar k}{m}.$$

A longitudinal acoustic phonon of wave number $q$ has energy $\hbar sq$, where $s$ is the speed of sound.

## The limit set by the conservation laws

Let $\theta$ be the angle between $\mathbf q$ and the initial $\mathbf k$. In emission the final wave vector is $\mathbf k-\mathbf q$, and the electron loses $\hbar sq$:

$$\frac{\hbar^2}{2m}\left[k^2-(k^2-2kq\cos\theta+q^2)\right]=\hbar sq.$$

The $k^2$ terms cancel. Dividing by $\hbar^2q/2m$, which is allowed because $q\neq0$, gives

$$q=2k\cos\theta-\frac{2ms}{\hbar}.$$

In absorption the final wave vector is $\mathbf k+\mathbf q$, and the electron gains $\hbar sq$:

$$\frac{\hbar^2}{2m}(2kq\cos\theta+q^2)=\hbar sq
\quad\Longrightarrow\quad
q=-2k\cos\theta+\frac{2ms}{\hbar}.$$

The largest emitted $q$ has $\cos\theta=1$ and the largest absorbed $q$ has $\cos\theta=-1$:

$$q_\mp=2k\mp\frac{2ms}{\hbar},$$

with the upper sign for emission. Multiplying by $\hbar s$ and using $\hbar k=mv$ gives the largest exchanges,

$$\Delta E_{\rm em}=2msv-2ms^2,\qquad
\Delta E_{\rm abs}=2msv+2ms^2 .$$

Emission needs $q_->0$, hence $v>s$: an electron slower than sound cannot emit. When $v\gg s$, both extremes reverse the electron's direction, and both are close to

$$\Delta E_{\max}\simeq 2\hbar sk=2msv .$$

This is the energy of the phonon that supplies the momentum $2\hbar k$ needed for backscattering. The limit does not depend on how strongly the electron and phonon are coupled.

As a numerical test, energy conservation was solved for 80 final directions at each of three electron energies, $0.5$, $1.5$ and $4\,k_BT$, using the parameters below. The largest exchange always fell at the reversed direction and agreed with these formulas to one part in $10^8$.

## Which electron is thermal?

A Maxwell distribution contains electrons of every speed, so it has no largest exchange of its own. A representative electron must be chosen. I take one with the mean energy. The density of states is proportional to $\sqrt E$, so

$$\langle E\rangle=
\frac{\int_0^\infty E^{3/2}e^{-E/k_BT}\,dE}
{\int_0^\infty E^{1/2}e^{-E/k_BT}\,dE}
=\frac32k_BT .$$

The last step is an integration by parts: the numerator equals $\tfrac32k_BT$ times the denominator, and the boundary terms vanish. Setting $mv^2/2=3k_BT/2$ gives $v=\sqrt{3k_BT/m}$, and therefore

$$\Delta E_{\max}\simeq2s\sqrt{3mk_BT}.$$

Use $m=0.20$ free-electron masses, $s=8.0$ km/s and $T=300$ K. Then $k_BT=25.85$ meV, $E=38.78$ meV, $v=261.2$ km/s and $k=0.451$ nm$^{-1}$. Since $E=mv^2/2$, the estimate can be written as $2msv=4(s/v)E$:

$$\Delta E_{\max}\simeq4\times\frac{8.0}{261.2}\times38.78\ \text{meV}
=4.75\ \text{meV}=7.61\times10^{-22}\ \text{J}.$$

The correction $2ms^2$ is 0.146 meV, so the limits are 4.61 meV for emission and 4.90 meV for absorption. The answer is about 5 meV. Choosing an electron with $E=k_BT$ instead gives 3.88 meV, so the definition of "thermal" matters more than the difference between emission and absorption.

## How the limit scales

The exchange grows as $s\sqrt{mT}$. Its size relative to the electron's energy is

$$\frac{\Delta E_{\max}}{E}\simeq\frac{2msv}{mv^2/2}=\frac{4s}{v},$$

which for the mean-energy electron scales as $s\sqrt{m/T}$. Heating raises the exchange but lowers its relative size. At 300 K the ratio is 0.123. Relative to $k_BT$ the exchange is 0.184.

With $m$ and $s$ held fixed, going to 450 K raises the exchange to 5.82 meV and lowers its ratio to the mean energy to 0.100. Cooling to 10 K reduces the estimate $2msv$ to 0.87 meV, but that is now 0.67 of the mean energy. The term $2ms^2$ is no longer small there: the limits are 0.72 meV for emission and 1.01 meV for absorption, or 0.56 and 0.78 of the mean energy. A small phonon energy in meV does not by itself make a collision quasi-elastic. The 10 K figures assume a dilute, nondegenerate gas: $10^{16}$ cm$^{-3}$ free electrons would be about 0.7 of the effective density of states at that temperature, but in lightly doped GaN most electrons are then frozen onto the donors.

## Does a small exchange justify the elastic scattering rate?

This needs a rate as well as a limit. For deformation-potential coupling the squared matrix element is proportional to $q$. The sum over phonons supplies $q^2\,dq\,d(\cos\theta)$. The derivative of the energy balance with respect to $\cos\theta$ has magnitude $\hbar^2kq/m$, so integrating the energy delta function over angle supplies a factor proportional to $1/(kq)$. For $v>s$,

$$\Gamma=\frac Ck\left[\int_0^{q_-}q^2(N_q+1)\,dq
+\int_0^{q_+}q^2N_q\,dq\right],$$

where $C$ is independent of $k$ and $q$. The first term is emission, the second absorption. For phonons in equilibrium, with $x=\hbar sq/k_BT$,

$$N_q=\frac1{e^x-1}=\frac1x-\frac12+\frac{x}{12}+\cdots .$$

In the elastic limit both integrals end at $2k$ and both occupation factors become $1/x$:

$$\Gamma_{\rm el}=\frac{2C}{k}\frac{k_BT}{\hbar s}\int_0^{2k}q\,dq
=\frac{4Ck_BT}{\hbar s}\,k .$$

Mobility depends on the loss of forward momentum. The fraction lost in one collision is $q\cos\theta/k$ for emission and $-q\cos\theta/k$ for absorption. Without the small $ms/\hbar$ terms, the kinematic relations turn both into $q^2/2k^2$. Its average, with weight $q\,dq$, is

$$\frac{\int_0^{2k}q\,(q^2/2k^2)\,dq}{\int_0^{2k}q\,dq}
=\frac{2k^2}{2k^2}=1 .$$

The elastic momentum-loss rate therefore equals the elastic total rate.

Integrating with the full $N_q$ and the inelastic limits $q_\mp$ tests this approximation. At 300 K and the mean energy, the total rate is 0.997 of the elastic value and the momentum-loss rate is 0.995 of it. The elastic formula is thus good to about half a percent here, although a single exchange can reach 13% of the electron's energy. One reason is that the $-\tfrac12$ in $N_q$ and the $+\tfrac12$ in $N_q+1$ largely cancel when absorption and emission are added.

At 10 K the momentum-loss rate falls to 0.868 of the elastic value. Even there the rate is less affected than the energy of an individual electron, so a tolerable rate does not prove that each collision is nearly elastic.

## The typical exchange and the average loss

The same weight $q\,dq$ gives the typical exchange:

$$\langle q\rangle=\frac{8k^3/3}{2k^2}=\frac{4k}{3},\qquad
\langle q^2\rangle=\frac{4k^4}{2k^2}=2k^2 .$$

The mean magnitude is $\tfrac43\hbar sk$, two thirds of the estimated maximum, and the root-mean-square exchange is $\sqrt2\,\hbar sk$. The full integrals give 3.17 and 3.36 meV.

The average with its sign is much smaller, because gains offset losses. Count a loss as positive. The average loss is $\hbar s$ times the ratio of

$$J=\int_0^{q_-}q^3(N_q+1)\,dq-\int_0^{q_+}q^3N_q\,dq$$

to the corresponding integral for the total rate, which in the elastic limit is $2k^2k_BT/\hbar s$ for each process and $4k^2k_BT/\hbar s$ for both. Here the small differences between emission and absorption must be kept. Using $N_q\simeq1/x-\tfrac12$,

$$J\simeq\frac{k_BT}{\hbar s}\,\frac{q_-^3-q_+^3}{3}
+\frac{q_-^4+q_+^4}{8}.$$

With $d=2ms/\hbar$ and $q_\mp=2k\mp d$, the leading parts are $q_-^3-q_+^3\simeq-24k^2d$ and $q_-^4+q_+^4\simeq32k^4$. Hence

$$J\simeq4k^4-\frac{16mk_BT}{\hbar^2}k^2 .$$

Dividing by $4k^2k_BT/\hbar s$, multiplying by $\hbar s$ and substituting $\hbar^2k^2=2mE$ gives

$$\langle\Delta E\rangle_{\rm loss}\simeq
\frac{\hbar^2s^2}{k_BT}\left(k^2-\frac{4mk_BT}{\hbar^2}\right)
=2ms^2\,\frac{E-2k_BT}{k_BT}.$$

At $E=3k_BT/2$ this is $-ms^2$, an average gain of 0.073 meV. The full integral gives the same value to this precision.

A gain at the mean energy does not disturb equilibrium. Faster electrons collide more often, in proportion to $\sqrt E$. Weighting the Maxwell distribution by this rate gives $E e^{-E/k_BT}$, whose mean energy is $2k_BT$, so the average loss over all collisions vanishes.

The formula also separates two time scales. After each acoustic collision, the average excess over $2k_BT$ shrinks by the fraction $2ms^2/k_BT=0.146/25.85$, or about 0.6%. Reducing the excess by a factor $e$ takes roughly 180 such collisions, whereas about one is enough to randomize direction. This is the useful content of "quasi-elastic": through the deformation potential, acoustic phonons turn electrons quickly and cool them slowly. "Quickly" and "slowly" refer to numbers of collisions. With a deformation potential of 8 to 9 eV, one such collision takes about 2 ps at the mean energy and 180 take about 0.4 ns. In real GaN at 300 K other scattering turns the electrons much sooner (about 0.1 ps, see below), and optical phonons carry away most of the energy.

## Where the picture weakens

Slow electrons have the largest relative exchange. The ratio $4s/v$ exceeds one quarter when $v<16s$, or $E<128ms^2=9.32$ meV. These are 13.2% of the electrons. Their influence on mobility is smaller. If acoustic scattering acts alone, the relaxation time varies as $E^{-1/2}$, and the mobility integrand $E^{3/2}\tau e^{-E/k_BT}$ becomes proportional to $Ee^{-E/k_BT}$. The slow electrons then carry 5.1% of the weight.

At the other end, 1% of electrons have energies above 146.6 meV. At that energy the largest exchange is 9.24 meV, but its ratio to the electron's energy is only 0.063. About 5 meV is therefore a limit for the chosen electron, not for the whole gas.

Collision broadening needs more care. A rough mobility of 1000 cm²/Vs corresponds to a scattering time $\tau=m\mu/e=0.114$ ps and a broadening $\hbar/\tau=5.79$ meV, larger than the phonon energy itself. This $\tau$ is a momentum relaxation time standing in for the lifetime of a state. Phonon collisions alone give a similar value at the mean energy, roughly 4 to 5 meV. Frequent small-angle scattering by screened ionized donors shortens the lifetime further and is left out. The limit is then not a sharp edge. It remains a useful scale because the phonon energy follows $q$. From $E\propto k^2$, an energy spread $\hbar/\tau$ corresponds to a relative spread in $k$ of about $(\hbar/\tau)/2E=5.79/(2\times38.78)$, or 7%. On this estimate the phonon energy should be blurred by a similar fraction, not by 5.79 meV.

## Comparison with a real GaN layer

The mass and sound speed are rough but typical values for GaN, and the model suits a lightly doped drift layer. The other corrections, also from rough inputs, are modest:

- A 10% larger mass raises the estimate by 4.9%.
- Band nonparabolicity, for a 3.4 eV gap, adds 0.4% at fixed electron energy; it also raises the mean energy by 1.2%, which adds a further 0.6%, so about 1% in all.
- Bending of the phonon dispersion, modelled by a chain with 0.26 nm spacing, subtracts 0.2%.
- Degeneracy at $10^{16}$ cm$^{-3}$ adds 0.04%.
- A field of 1 kV/cm, with an assumed energy relaxation time of 1 ps, heats the electrons by about 1 meV and adds 1.3%. That time is uncertain: optical-phonon cooling of a gas kept Maxwellian by electron-electron collisions gives about 0.03 ps and 0.03 meV, while a rough balance without such collisions gives about 2 meV (2.5%). At 1000 cm²/Vs this field also gives a drift speed of 10 km/s, above the sound speed, so equilibrium acoustic phonons are an assumption there.

Transverse phonons give a smaller maximum exchange: 2.38 meV for a round speed of 4 km/s. Sound speeds in wurtzite GaN depend on direction, roughly 4.1 to 4.8 km/s for transverse waves (2.4 to 2.9 meV) and 7.6 to 8.0 km/s for longitudinal ones. Operation at 450 K raises the longitudinal estimate by about 22%, more than any correction in the bulleted list. In a transistor channel formed by a two-dimensional electron gas, confinement relaxes momentum conservation across the layer, so the bulk limit $q\simeq2k$ cannot simply be carried over.

The largest exchange holds for any coupling, but the rates, the typical exchange and the collision counts above are for deformation-potential coupling only. GaN is also piezoelectric, and that coupling has a squared matrix element proportional to $1/q$, which favours small-angle collisions. An elastic, unscreened estimate with typical constants puts its momentum-loss rate at roughly one to three times the deformation-potential rate at 300 K and the mean energy, for a deformation potential of 8 to 9 eV (half to one times for 13.5 eV). The ratio grows as $1/T$, to tens of times at 10 K, provided too few electrons are free to screen the coupling. With screening at $10^{16}$ cm$^{-3}$ and 300 K, about three such collisions are needed to randomize direction, and the mean longitudinal exchange is about 1.5 meV rather than 3.17 meV. About three quarters of these collisions are with transverse phonons, whose mean exchange is about 0.8 meV, so the average over all piezoelectric collisions is near 1 meV.

The conclusion also concerns acoustic phonons alone. A polar optical phonon in GaN has an energy of roughly 91 meV, more than twice the mean electron energy. About 7% of the electrons have enough energy to emit one, and the phonon occupation of 0.03 allows some absorption. Those collisions are strongly inelastic and need a separate treatment, even at low field. The remaining figures are in the numerical output below.

## Numbers as computed

```
INPUTS AND THERMAL ELECTRON
mass = 0.20 electron masses
sound speed = 8.0 km/s
temperature = 300 K
kT = 25.85 meV
mean energy 3kT/2 = 38.78 meV
speed at mean energy = 261.2 km/s
wave number k = 0.451 nm^-1
backscattering 2k = 0.902 nm^-1
LARGEST EXCHANGE
estimate 2msv = 4.75 meV = 7.61e-22 J
recoil term 2ms^2 = 0.146 meV
largest emission = 4.61 meV
largest absorption = 4.90 meV
estimate if E = kT: 3.88 meV
estimate / mean energy = 0.123
estimate / kT = 0.184
COLLISION AVERAGES AT MEAN ENERGY
mean magnitude of exchange = 3.17 meV
rms exchange = 3.36 meV
mean energy loss = -0.0727 meV (negative: gain)
total rate / elastic rate = 0.9967
momentum-loss rate / elastic rate = 0.9953
LIMITS OF QUASI-ELASTICITY
slow-electron limit (exchange/E > 1/4) = 9.32 meV
share of slow electrons = 13.2 %
their acoustic mobility weight = 5.1 %
energy exceeded by 1 % of electrons = 146.6 meV
largest exchange there = 9.24 meV
exchange / energy there = 0.063
at 10 K: exchange = 0.87 meV
at 10 K: exchange / mean energy = 0.671
at 10 K: momentum rate / elastic = 0.868
NEGLECTED EFFECTS (rough GaN inputs)
nonparabolicity, gap 3.4 eV: +0.36 %
mass larger by 10 %: +4.88 %
dispersion, spacing 0.26 nm: -0.23 %
transverse sound 4.0 km/s: 2.38 meV
density = 1e+16 cm^-3; N_c = 2.24e+18 cm^-3
degeneracy shift of exchange = +0.039 %
field = 1.0 kV/cm; energy time = 1.0 ps
field heating = 1.00 meV; exchange +1.28 %
mobility = 1000 cm2/Vs; scattering time = 0.114 ps
collision broadening hbar/tau = 5.79 meV
at 450 K: exchange = 5.82 meV; ratio to E = 0.100
polar optical phonon = 91 meV; occupation = 0.0305
electrons able to emit it = 7.1 %
```
